# Why slow-electron mean free paths do not follow a universal curve: a numerical check

```python
"""Low-energy electron paths are set by available final states, not by E alone.

Results under test:
  metal: rate proportional to N(E), the number of final states with two
    electrons (energies a, b > 0) and one hole (depth c > 0), a + b + c = E;
    closed forms for a flat sp density g_s plus a rectangular d band g_d;
  insulator: no free-pair creation below the gap; parabolic-band threshold
    gap*(2*m_e + m_h)/(m_e + m_h);
  polar phonons, cold lattice: mean free path
    2*a_B*E/(hw*kappa*L), L = 2*arccosh(sqrt(E/hw)),
    kappa = 1/eps_inf - 1/eps_0, a_B = Bohr radius, hw = phonon energy;
  mean path and displacement of an electron descending the phonon ladder.
Metal energies start at the Fermi level, insulator energies at the
conduction-band minimum. The electron mass is the free mass.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

# ---------- final-state counting ----------
g_s = 0.3                 # sp states per eV and atom
d_width = 6.0             # eV
g_d = 10.0 / d_width      # d states per eV and atom
d_depth = 2.0             # top of the closed d band below Fermi level, eV
E_metal = 5.0             # eV
gap = 8.0                 # eV


def direct_count(E, empty, filled, h=0.005):
    """Sum over final energies; average both sides of a jump in hole density."""
    n = round(E / h)
    a = (np.arange(n) + 0.5) * h
    first, second = np.meshgrid(a, a, indexing="ij")
    depth = E - first - second
    tiny = 1e-9
    hole = 0.5 * (filled(depth + tiny) + filled(depth - tiny))
    return np.sum(empty(first) * empty(second) * hole) * h * h


def open_count(E, holes):
    top = holes / g_d
    assert 2 * top <= E <= d_width - top
    return (g_s + g_d) * (g_s**2 * E**2 / 2 + 2 * g_s * holes * E
                          + holes**2 * (1 - g_s / g_d))


def closed_count(E):
    assert d_depth <= E <= d_depth + d_width
    return g_s**2 * (g_s * E**2 + g_d * (E - d_depth)**2) / 2


def insulator_count(E):
    return g_s**3 * max(E - gap, 0.0)**2 / 2


def sp_empty(a):
    return g_s * np.ones_like(a)


def sp_filled(c):
    return g_s * (c > 0)


def closed_filled(c):
    in_band = (c > d_depth) & (c < d_depth + d_width)
    return g_s * (c > 0) + g_d * in_band


def open_direct(E, holes):
    top = holes / g_d
    return direct_count(
        E, lambda a: g_s + g_d * (a < top),
        lambda c: g_s * (c > 0) + g_d * ((c > 0) & (c < d_width - top)))


sp_count = g_s**3 * E_metal**2 / 2
assert np.isclose(direct_count(E_metal, sp_empty, sp_filled),
                  sp_count, rtol=1e-6)
for energy in (4.0, 5.0):
    assert np.isclose(direct_count(energy, sp_empty, closed_filled),
                      closed_count(energy), rtol=1e-6)
    for holes in (0.0, 0.5, 1.0):
        assert np.isclose(open_direct(energy, holes),
                          open_count(energy, holes), rtol=1e-6)
for energy in (5.0, 9.0, 10.0):
    counted = direct_count(energy, sp_empty, lambda c: g_s * (c > gap))
    assert np.isclose(counted, insulator_count(energy), rtol=1e-6, atol=1e-12)


def exponent(count, E, step=0.01):
    return (np.log(count(E + step) / count(E - step))
            / np.log((E + step) / (E - step)))


slope_closed = exponent(closed_count, E_metal)
slope_open = exponent(lambda E: open_count(E, 1.0), E_metal)
direct_closed = exponent(
    lambda E: direct_count(E, sp_empty, closed_filled), E_metal, 0.05)
direct_open = exponent(lambda E: open_direct(E, 1.0), E_metal, 0.05)
# Different finite-difference steps allow a small discretization difference.
assert abs(slope_closed - direct_closed) < 2e-3
assert abs(slope_open - direct_open) < 2e-3

# ---------- pair threshold with momentum conservation ----------


def threshold_formula(m_e, m_h):
    return gap * (2 * m_e + m_h) / (m_e + m_h)


def threshold_numeric(m_e, m_h):
    """Minimize over both final electron momenta, in units hbar = m = 1."""
    def surplus(E):
        incoming = np.array([0.0, 0.0, np.sqrt(2 * m_e * E)])

        def kinetic(p):
            p1, p2 = p[:3], p[3:]
            p_hole = incoming - p1 - p2
            return ((p1 @ p1 + p2 @ p2) / (2 * m_e)
                    + p_hole @ p_hole / (2 * m_h))
        start = np.array([0.3, -0.2, 0.5, -0.1, 0.4, 0.2])
        return E - gap - minimize(kinetic, start, method="BFGS").fun
    return brentq(surplus, 0.5 * gap, 3 * gap, xtol=1e-8)


for masses in ((1.0, 3.0), (1.0, 1.0), (0.5, 2.0)):
    assert np.isclose(threshold_numeric(*masses),
                      threshold_formula(*masses), rtol=1e-5)

# ---------- polar-phonon scattering ----------
eV, hbar, mass = sc.e, sc.hbar, sc.m_e
coulomb = sc.e**2 / (4 * np.pi * sc.epsilon_0)  # Gaussian e squared, J m
bohr = hbar**2 / (mass * coulomb)
hw = 0.1                  # eV
eps_inf, eps_0 = 4.0, 5.0
kappa = 1 / eps_inf - 1 / eps_0
E_start, E_stop = 5.0, 1.0


def wave_number(E):
    return np.sqrt(2 * mass * E * eV) / hbar


def speed(E):
    return hbar * wave_number(E) / mass


def log_factor(E):
    return 2 * np.arccosh(np.sqrt(E / hw))


def phonon_path(E):
    return 2 * bohr * E / (hw * kappa * log_factor(E))


def mean_cosine(E):
    x = hw / E
    s = np.sqrt(1 - x)
    return (1 - x / 2 - s / log_factor(E)) / s


def angular_density(theta, E):
    k, k_new = wave_number(E), wave_number(E - hw)
    # This form avoids cancellation at small scattering angles.
    q_squared = (k - k_new)**2 + 4 * k * k_new * np.sin(theta / 2)**2
    return np.sin(theta) * k**2 / q_squared


def golden_rule(E):
    """Rate and mean cosine by integration over the final direction."""
    breaks = [0.003, 0.01, 0.03, 0.1, 0.3, 1.0]
    norm = quad(angular_density, 0, np.pi, args=(E,),
                points=breaks, limit=200)[0]
    cosine = quad(lambda t: np.cos(t) * angular_density(t, E), 0, np.pi,
                  points=breaks, limit=200)[0] / norm
    coupling = 2 * np.pi * coulomb * hw * eV * kappa
    final_density = mass * wave_number(E - hw) / (hbar**2 * (2 * np.pi)**3)
    rate = (2 * np.pi / hbar * coupling * final_density
            * 2 * np.pi * norm / wave_number(E)**2)
    return rate, cosine


n_emit = round((E_start - E_stop) / hw)
levels = E_start - hw * np.arange(n_emit)
direct = np.array([golden_rule(E) for E in levels])
direct_paths = speed(levels) / direct[:, 0]
paths = phonon_path(levels)
cosines = mean_cosine(levels)
assert np.allclose(direct_paths, paths, rtol=1e-6)
assert np.allclose(direct[:, 1], cosines, rtol=1e-6)

# ---------- moments of the descending random flight ----------
forward, square = 0.0, 0.0
for length, cosine in zip(paths[::-1], cosines[::-1]):
    square += 2 * length**2 + 2 * length * cosine * forward
    forward = length + cosine * forward
total_path = paths.sum()
rms = np.sqrt(square)

# Independent three-dimensional simulation, initially directed along z.
rng = np.random.default_rng(2718)
n_walk = 40000
position = np.zeros((n_walk, 3))
direction = np.tile([0.0, 0.0, 1.0], (n_walk, 1))
travelled = np.zeros(n_walk)
theta_grid = np.geomspace(1e-5, np.pi, 3000)
for E, length in zip(levels, direct_paths):
    flight = rng.exponential(length, n_walk)
    position += flight[:, None] * direction
    travelled += flight
    density = angular_density(theta_grid, E)
    area = 0.5 * (density[1:] + density[:-1]) * np.diff(theta_grid)
    cumulative = np.concatenate(([0.0], np.cumsum(area)))
    theta = np.interp(rng.random(n_walk), cumulative / cumulative[-1],
                      theta_grid)
    phi = 2 * np.pi * rng.random(n_walk)
    reference = np.where(np.abs(direction[:, 2:3]) < 0.9,
                         [[0.0, 0.0, 1.0]], [[1.0, 0.0, 0.0]])
    side = np.cross(direction, reference)
    side /= np.linalg.norm(side, axis=1)[:, None]
    other = np.cross(direction, side)
    direction = (np.cos(theta)[:, None] * direction
                 + np.sin(theta)[:, None]
                 * (np.cos(phi)[:, None] * side
                    + np.sin(phi)[:, None] * other))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
sim_square = np.mean(np.sum(position**2, axis=1))
sim_forward = position[:, 2].mean()
# Two percent covers sampling noise and the tabulated angular distribution.
assert np.isclose(travelled.mean(), total_path, rtol=0.02)
assert np.isclose(sim_square, square, rtol=0.02)
assert np.isclose(sim_forward, forward, rtol=0.02)

# ---------- numerical example ----------
closed = closed_count(E_metal)
filled_only = open_count(E_metal, 0.0)
half_hole = open_count(E_metal, 0.5)
one_hole = open_count(E_metal, 1.0)
closed_path = 5.0         # nm, chosen scale for the closed-d metal
nm = 1e-9

print(f"Metal: energy above Fermi level = {E_metal:.1f} eV")
print(f"Metal: sp density = {g_s:.2f} states/(eV atom)")
print(f"Metal: d density = {g_d:.3f} states/(eV atom)")
print(f"Metal: d-band width = {d_width:.1f} eV")
print(f"Closed d band: top below Fermi level = {d_depth:.1f} eV")
print(f"Open d band: top above Fermi level = {1 / g_d:.2f} eV")
print(f"N, sp only = {sp_count:.4f} 1/(eV atom^3)")
print(f"N, closed d band = {closed:.4f} 1/(eV atom^3)")
print(f"N, d top at Fermi level, no holes = {filled_only:.4f} 1/(eV atom^3)")
print(f"N, 0.5 d hole per atom = {half_hole:.4f} 1/(eV atom^3)")
print(f"N, 1 d hole per atom = {one_hole:.4f} 1/(eV atom^3)")
print(f"Rate ratio, no holes at Fermi level / closed = "
      f"{filled_only / closed:.2f} (no unit)")
print(f"Rate ratio, 1 hole / no holes = {one_hole / filled_only:.2f} (no unit)")
print(f"Rate ratio, 1 hole / closed = {one_hole / closed:.2f} (no unit)")
print(f"Rate exponent d ln N/d ln E, closed = {slope_closed:.2f} (no unit)")
print(f"Rate exponent d ln N/d ln E, 1 hole = {slope_open:.2f} (no unit)")
print(f"Path, closed d band (chosen) = {closed_path:.2f} nm")
print(f"Path, 1 d hole per atom = {closed_path * closed / one_hole:.2f} nm")
print(f"Insulator: gap = {gap:.1f} eV")
for energy in (5.0, 9.0, 10.0):
    print(f"Insulator: flat-band N at {energy:.0f} eV = "
          f"{insulator_count(energy):.4f} 1/(eV atom^3)")
for m_e, m_h in ((1.0, 3.0), (1.0, 1.0)):
    print(f"Pair threshold, m_e={m_e:.0f} m, m_h={m_h:.0f} m: "
          f"{threshold_formula(m_e, m_h):.2f} eV")
print(f"Phonon energy = {hw:.2f} eV")
print(f"Dielectric constants, high and low frequency = "
      f"{eps_inf:.1f}, {eps_0:.1f} (no unit)")
print(f"kappa = {kappa:.3f} (no unit)")
print(f"Bohr radius = {bohr / nm:.5f} nm")
print(f"Start and stop energies = {E_start:.1f}, {E_stop:.1f} eV")
for label, index in (("first", 0), ("last", -1)):
    E = levels[index]
    width = hbar * speed(E) / paths[index] / eV
    print(f"{label.capitalize()} flight: energy = {E:.1f} eV")
    print(f"{label.capitalize()} flight: log factor L = "
          f"{log_factor(E):.3f} (no unit)")
    print(f"{label.capitalize()} flight: phonon mean free path = "
          f"{paths[index] / nm:.2f} nm")
    print(f"{label.capitalize()} flight: hbar*rate = {width:.4f} eV")
    print(f"{label.capitalize()} flight: mean scattering cosine = "
          f"{cosines[index]:.3f} (no unit)")
print(f"Initial energy loss per path = {hw / (paths[0] / nm):.5f} eV/nm")
print(f"Number of phonons emitted = {n_emit:d}")
print(f"Mean total path = {total_path / nm:.1f} nm")
print(f"Mean displacement along initial direction = {forward / nm:.1f} nm")
print(f"RMS displacement = {rms / nm:.1f} nm")
print(f"RMS displacement, simulation = {np.sqrt(sim_square) / nm:.1f} nm")
print(f"RMS depth component, isotropic start = {rms / np.sqrt(3) / nm:.1f} nm")
print("finished without a failed check")
```

Output:

```
Metal: energy above Fermi level = 5.0 eV
Metal: sp density = 0.30 states/(eV atom)
Metal: d density = 1.667 states/(eV atom)
Metal: d-band width = 6.0 eV
Closed d band: top below Fermi level = 2.0 eV
Open d band: top above Fermi level = 0.60 eV
N, sp only = 0.3375 1/(eV atom^3)
N, closed d band = 1.0125 1/(eV atom^3)
N, d top at Fermi level, no holes = 2.2125 1/(eV atom^3)
N, 0.5 d hole per atom = 5.5657 1/(eV atom^3)
N, 1 d hole per atom = 9.7252 1/(eV atom^3)
Rate ratio, no holes at Fermi level / closed = 2.19 (no unit)
Rate ratio, 1 hole / no holes = 4.40 (no unit)
Rate ratio, 1 hole / closed = 9.61 (no unit)
Rate exponent d ln N/d ln E, closed = 2.89 (no unit)
Rate exponent d ln N/d ln E, 1 hole = 1.06 (no unit)
Path, closed d band (chosen) = 5.00 nm
Path, 1 d hole per atom = 0.52 nm
Insulator: gap = 8.0 eV
Insulator: flat-band N at 5 eV = 0.0000 1/(eV atom^3)
Insulator: flat-band N at 9 eV = 0.0135 1/(eV atom^3)
Insulator: flat-band N at 10 eV = 0.0540 1/(eV atom^3)
Pair threshold, m_e=1 m, m_h=3 m: 10.00 eV
Pair threshold, m_e=1 m, m_h=1 m: 12.00 eV
Phonon energy = 0.10 eV
Dielectric constants, high and low frequency = 4.0, 5.0 (no unit)
kappa = 0.050 (no unit)
Bohr radius = 0.05292 nm
Start and stop energies = 5.0, 1.0 eV
First flight: energy = 5.0 eV
First flight: log factor L = 5.288 (no unit)
First flight: phonon mean free path = 20.01 nm
First flight: hbar*rate = 0.0436 eV
First flight: mean scattering cosine = 0.811 (no unit)
Last flight: energy = 1.1 eV
Last flight: log factor L = 3.737 (no unit)
Last flight: phonon mean free path = 6.23 nm
Last flight: hbar*rate = 0.0657 eV
Last flight: mean scattering cosine = 0.734 (no unit)
Initial energy loss per path = 0.00500 eV/nm
Number of phonons emitted = 40
Mean total path = 534.5 nm
Mean displacement along initial direction = 97.0 nm
RMS displacement = 260.6 nm
RMS displacement, simulation = 260.7 nm
RMS depth component, isotropic start = 150.5 nm
finished without a failed check
```
